**Numerical test of the precursor overlap in a mixed reactor**

For impulses of N_A and N_B molecules separated by delay d, in a reactor of volume V and residence time T, the program tests X = ∫ c_A c_B dt = (N_A N_B/V²)(T/2) exp(−d/T), with consumption neglected. It integrates the mass balances with very short inlet pulses and asserts agreement with this formula to a relative tolerance of 10⁻⁵ in three cases. The same balances test the corrections for finite pulses, gas reaction and slow wall release. Repeated cycles are tested by summing past pulses and integrating numerically, and mixing across a showerhead gap by diagonalizing a finite-volume transport operator that neglects diffusion through the showerhead and the outer rim. For the titanium dioxide example, the output gives T = 0.461 s and X ≈ 2.1 × 10³⁸ m⁻⁶ s at a delay of 4 s. Slow release of 1% of the water, with an illustrative time constant of 2 s, raises X for a single pair of impulses by a factor of 4.8. Gas-phase consumption lowers X by less than 1% only if the reaction probability per collision is below about 6 × 10⁻⁸.

## Numerical check

```python
# Result under test: two precursor impulses A and B, separated by delay d, in a
# perfectly mixed reactor of volume V and residence time T = V/Q have
#   X = integral c_A c_B dt = (N_A N_B / V^2) (T/2) exp(-d/T)
# when consumption is neglected. N: molecules per impulse, Q: volumetric outflow,
# c: number density. Corrections for finite pulses, repeated cycles, gas reaction,
# wall release and imperfect mixing are tested and sized for an example.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def simulated_overlap(T, d, width, k=0.0, held=0.0, tau=1.0):
    """Integrate the mass balances; each dose alone would give a unit jump.

    width: inlet pulse width, d: delay between pulse centres,
    k: gas reaction constant, held: fraction of A first held on the walls,
    tau: release time of the held part.
    """
    def balance(t, y, feed_a, feed_b):
        a, b, wall, _ = y
        reaction = k * a * b
        return [(1 - held) * feed_a + wall / tau - a / T - reaction,
                feed_b - b / T - reaction,
                held * feed_a - wall / tau,
                a * b]

    state = np.zeros(4)
    segments = [(width, 1 / width, 0.0), (d - width, 0.0, 0.0),
                (width, 0.0, 1 / width), (25 * T, 0.0, 0.0)]
    for duration, feed_a, feed_b in segments:
        solution = solve_ivp(balance, (0, duration), state, method="DOP853",
                             args=(feed_a, feed_b), rtol=1e-10, atol=1e-14)
        assert solution.success
        state = solution.y[:, -1]
    return state[3]


def ideal_overlap(T, d):
    return T / 2 * np.exp(-d / T)


def pulse_factor(T, width):
    x = width / (2 * T)
    return (np.sinh(x) / x) ** 2


def cycle_overlap(T, d, period):
    return T / 2 * (np.exp(-d / T) + np.exp(-(period - d) / T)) \
        / (-np.expm1(-period / T))


def reaction_factor(K):
    return 2 * (K + np.expm1(-K)) / K**2


def wall_overlap(T, d, held, tau):
    slow = np.exp(-d / tau) * T * tau / (T + tau)
    fast = ideal_overlap(T, d)
    return (1 - held) * fast + held * T / (tau - T) * (slow - fast)


def gap_decay_rate(mixing_number, cells=100):
    """Slowest decay rate times T for top injection and parabolic radial outflow.

    mixing_number = H^2/(D T); height is measured upward in units of the gap H.
    Diffusion through the showerhead and the outer rim is neglected.
    """
    h = 1 / cells
    face = np.linspace(0, 1, cells + 1)
    downward = 3 * face**2 - 2 * face**3
    matrix = -np.diag(np.diff(downward) / h)      # loss by radial outflow
    for i in range(cells - 1):
        # Upward flux through the face between cells i and i+1.
        lower = -downward[i + 1] / 2 + 1 / (mixing_number * h)
        upper = -downward[i + 1] / 2 - 1 / (mixing_number * h)
        matrix[i, i] -= lower / h
        matrix[i, i + 1] -= upper / h
        matrix[i + 1, i] += lower / h
        matrix[i + 1, i + 1] += upper / h
    return -np.max(np.linalg.eigvals(matrix).real)


# Main result, from mass balances with very short inlet pulses.
for T_test, d_test in [(0.5, 0.4), (1.0, 3.0), (2.0, 3.0)]:
    simulated = simulated_overlap(T_test, d_test, 1e-3 * T_test)
    assert np.isclose(simulated, ideal_overlap(T_test, d_test), rtol=1e-5)

# At fixed flow, V is proportional to T and both concentration jumps scale as 1/T.
fixed_flow = [simulated_overlap(T, 1.0, 1e-3) / T**2 for T in (0.9, 1.0, 1.1)]
assert fixed_flow[1] > fixed_flow[0] and fixed_flow[1] > fixed_flow[2]
fixed_volume = [simulated_overlap(T, 1.0, 1e-3) for T in (0.5, 1.0, 2.0)]
assert fixed_volume[0] < fixed_volume[1] < fixed_volume[2]

# Finite pulses.
assert np.isclose(simulated_overlap(1.0, 2.0, 1.2),
                  ideal_overlap(1.0, 2.0) * pulse_factor(1.0, 1.2), rtol=1e-6)

# Repeated cycles, by an explicit sum over past pulses.
T_test, d_test, period_test = 1.0, 1.5, 4.0
past = np.arange(60) * period_test


def periodic_product(t):
    age_b = t - d_test if t >= d_test else t - d_test + period_test
    return np.exp(-(t + past) / T_test).sum() * np.exp(-(age_b + past) / T_test).sum()


summed = quad(periodic_product, 0, d_test)[0] + quad(periodic_product, d_test, period_test)[0]
assert np.isclose(summed, cycle_overlap(T_test, d_test, period_test), rtol=1e-7)

# Gas reaction: the formula takes B as unaffected, hence the finite tolerance.
for K_test in (0.1, 2.0, 20.0):
    reacting = simulated_overlap(1.0, 8.0, 1e-3, k=K_test)
    assert reacting < ideal_overlap(1.0, 8.0)
    assert np.isclose(reacting, ideal_overlap(1.0, 8.0) * reaction_factor(K_test), rtol=5e-3)
    assert K_test * reacting < np.exp(-8.0)       # capped by the residual A

# Slow release from walls.
assert np.isclose(simulated_overlap(1.0, 6.0, 1e-3, held=0.02, tau=4.0),
                  wall_overlap(1.0, 6.0, 0.02, 4.0), rtol=1e-5)

# Imperfect mixing across the gap: small-number law and grid convergence.
for number in (0.02, 0.1):
    deviation = gap_decay_rate(number) - 1
    assert np.isclose(deviation, number / 60, rtol=0.03)
    assert np.isclose(deviation, gap_decay_rate(number, 200) - 1, rtol=0.01)

# Example: TiO2 deposition, water first and TiCl4 second; rough typical inputs.
radius, gap = 0.12, 0.02                          # m
pressure_torr, dose_torr = 1.0, 0.1
temperature, flow_sccm = 423.0, 100.0
delay, valve_time = 4.0, 0.1                      # s
mass_water, mass_ticl4, mass_n2 = 18.0, 189.7, 28.0           # u
size_water, size_ticl4, size_n2 = 0.30, 0.60, 0.37            # nm
uptake_ti = 1.5                                   # TiCl4 per nm^2 and cycle
held_fraction, release_time = 0.01, 2.0           # illustrative, s

torr = const.torr
thermal = const.k * temperature
volume = np.pi * radius**2 * gap
area = 2 * np.pi * radius**2 + 2 * np.pi * radius * gap
flow = flow_sccm * 1e-6 / 60 * const.atm / (pressure_torr * torr) \
    * temperature / const.zero_Celsius
T = volume / flow
density = dose_torr * torr / thermal
dose = density * volume
residual = np.exp(-delay / T)
ideal = ideal_overlap(T, delay)
overlap = density**2 * ideal
overlap_torr = dose_torr**2 * ideal

# Hard-sphere diffusion of water in nitrogen and mixing across the gap.
reduced_gas = mass_water * mass_n2 / (mass_water + mass_n2) * const.atomic_mass
distance_gas = (size_water + size_n2) / 2 * 1e-9
gas_density = pressure_torr * torr / thermal
diffusion = 3 / (8 * gas_density * distance_gas**2) \
    * np.sqrt(thermal / (2 * np.pi * reduced_gas))
mixing_number = gap**2 / (diffusion * T)
decay_times_T = gap_decay_rate(mixing_number)
mixing_factor = np.exp(-(decay_times_T - 1) * delay / T)

# Prompt surface uptake; two water molecules are needed per TiCl4.
fraction_ti = uptake_ti * area * 1e18 / dose
fraction_water = 2 * fraction_ti
assert 0 < fraction_water < 1
uptake_factor = (1 - fraction_ti) * (1 - fraction_water)

# Collision limit of the gas reaction.
reduced_pair = mass_water * mass_ticl4 / (mass_water + mass_ticl4) * const.atomic_mass
distance_pair = (size_water + size_ticl4) / 2 * 1e-9
k_collision = np.pi * distance_pair**2 * np.sqrt(8 * thermal / (np.pi * reduced_pair))
K_collision = k_collision * density * T
K_one_percent = brentq(lambda K: reaction_factor(K) - 0.99, 1e-3, 1.0)
probability_limit = K_one_percent / K_collision
residual_per_area = dose * residual / (area * 1e18)

wall_factor = wall_overlap(T, delay, held_fraction, release_time) / ideal
cycle_factor = cycle_overlap(T, delay, 2 * delay) / ideal

print("EXAMPLE INPUTS (rough typical values)")
print(f"chamber radius: {radius * 100:.1f} cm")
print(f"chamber gap: {gap * 100:.1f} cm")
print(f"pressure: {pressure_torr:.2f} Torr")
print(f"temperature: {temperature:.0f} K")
print(f"nitrogen flow: {flow_sccm:.0f} sccm")
print(f"partial pressure after each impulse: {dose_torr:.2f} Torr")
print(f"delay d: {delay:.1f} s")
print(f"masses H2O, TiCl4, N2: {mass_water:.1f}, {mass_ticl4:.1f}, {mass_n2:.1f} u")
print(f"diameters H2O, TiCl4, N2: {size_water:.2f}, {size_ticl4:.2f}, {size_n2:.2f} nm")
print("MAIN RESULTS")
print(f"volume V: {volume * 1000:.4f} L")
print(f"outflow Q at reactor conditions: {flow * 1000:.4f} L/s")
print(f"residence time T: {T:.4f} s")
print(f"d/T: {delay / T:.3f} (no unit)")
print(f"number density after each impulse: {density:.4e} m^-3")
print(f"molecules per impulse: {dose:.4e}")
print(f"residual water fraction exp(-d/T): {residual:.4e}")
print(f"(T/2) exp(-d/T): {ideal:.4e} s")
print(f"overlap X: {overlap:.4e} m^-6 s")
print(f"overlap in pressure units: {overlap_torr:.4e} Torr^2 s")
print(f"extra delay per factor 10: {T * np.log(10):.4f} s")
print("NEGLECTED EFFECTS (factors multiply X, each taken alone)")
print(f"valve opening time: {valve_time:.2f} s")
print(f"finite-pulse factor: {pulse_factor(T, valve_time):.5f}")
print(f"cycle period: {2 * delay:.1f} s")
print(f"repeated-cycle factor, X per cycle: {cycle_factor:.5f}")
print(f"diffusion coefficient of water: {diffusion * 1e4:.1f} cm^2/s")
print(f"H^2/(D T): {mixing_number:.5f} (no unit)")
print(f"slowest decay rate times T: {decay_times_T:.6f} (no unit)")
print(f"gap-mixing factor, no diffusion through showerhead or rim: {mixing_factor:.5f}")
print(f"dose pressure / total pressure: {dose_torr / pressure_torr:.3f}")
print(f"surface area: {area * 1e4:.1f} cm^2")
print(f"TiCl4 surface uptake: {uptake_ti:.2f} nm^-2 per cycle")
print(f"fraction of TiCl4 dose taken up: {fraction_ti:.4f}")
print(f"fraction of water dose taken up: {fraction_water:.4f}")
print(f"prompt-uptake factor: {uptake_factor:.4f}")
print(f"water fraction held on walls: {held_fraction:.3f}")
print(f"wall release time: {release_time:.1f} s")
print(f"wall-release factor: {wall_factor:.3f}")
print(f"collision-limited k: {k_collision:.3e} m^3/s")
print(f"collision-limited K: {K_collision:.3e} (no unit)")
print(f"K that lowers X by 1 percent: {K_one_percent:.5f} (no unit)")
print(f"reaction probability for that K: {probability_limit:.3e} per collision")
print(f"residual water per surface area: {residual_per_area:.3e} nm^-2")
print(f"residual water / TiCl4 uptake: {residual_per_area / uptake_ti:.3e}")
print("all assertions hold")
```

Printed output:

```
EXAMPLE INPUTS (rough typical values)
chamber radius: 12.0 cm
chamber gap: 2.0 cm
pressure: 1.00 Torr
temperature: 423 K
nitrogen flow: 100 sccm
partial pressure after each impulse: 0.10 Torr
delay d: 4.0 s
masses H2O, TiCl4, N2: 18.0, 189.7, 28.0 u
diameters H2O, TiCl4, N2: 0.30, 0.60, 0.37 nm
MAIN RESULTS
volume V: 0.9048 L
outflow Q at reactor conditions: 1.9616 L/s
residence time T: 0.4613 s
d/T: 8.672 (no unit)
number density after each impulse: 2.2829e+21 m^-3
molecules per impulse: 2.0655e+18
residual water fraction exp(-d/T): 1.7132e-04
(T/2) exp(-d/T): 3.9510e-05 s
overlap X: 2.0591e+38 m^-6 s
overlap in pressure units: 3.9510e-07 Torr^2 s
extra delay per factor 10: 1.0621 s
NEGLECTED EFFECTS (factors multiply X, each taken alone)
valve opening time: 0.10 s
finite-pulse factor: 1.00392
cycle period: 8.0 s
repeated-cycle factor, X per cycle: 2.00000
diffusion coefficient of water: 330.8 cm^2/s
H^2/(D T): 0.02621 (no unit)
slowest decay rate times T: 1.000434 (no unit)
gap-mixing factor, no diffusion through showerhead or rim: 0.99625
dose pressure / total pressure: 0.100
surface area: 1055.6 cm^2
TiCl4 surface uptake: 1.50 nm^-2 per cycle
fraction of TiCl4 dose taken up: 0.0767
fraction of water dose taken up: 0.1533
prompt-uptake factor: 0.7818
water fraction held on walls: 0.010
wall release time: 2.0 s
wall-release factor: 4.835
collision-limited k: 4.695e-16 m^3/s
collision-limited K: 4.944e+05 (no unit)
K that lowers X by 1 percent: 0.03023 (no unit)
reaction probability for that K: 6.114e-08 per collision
residual water per surface area: 3.352e-03 nm^-2
residual water / TiCl4 uptake: 2.235e-03
all assertions hold
```
